\section*{Crossed scattering in the self-consistent Born theory of heterogeneous elasticity}

The self-consistent Born theory gives the sound velocity and the Rayleigh damping of a glass with a randomly varying elastic modulus. It assumes that scattering sequences whose correlations cross can be left out. This page locates that assumption, derives the first term that it removes, and evaluates the term in a model of densified silica.

\subsection*{Model and conventions}

A scalar displacement $u$ with time factor $e^{-i\omega t}$ obeys
\begin{equation}
-\omega^2 u=\nabla\cdot\left[(1+\mu(\mathbf r))\nabla u\right].
\end{equation}
The density is uniform, and the mean modulus divided by the density is set to 1. The velocity $v_0$ of the uniform medium is then 1, and it returns in the numerical section. The frequency carries a small positive imaginary part. The displacement contains the $N$ wavevectors inside a sphere of radius $k_D$, and $\langle\dots\rangle$ is the average over that sphere.

The relative modulus fluctuation $\mu$ is Gaussian, has zero mean, and is uncorrelated in space:
\begin{equation}
\overline{\mu_{\mathbf q}\,\mu_{\mathbf q'}}=\frac{\sigma^2}{N}\,\delta_{\mathbf q+\mathbf q',0}.
\end{equation}
Here $\sigma^2$ is the variance of $\mu$ averaged over one cell of volume $6\pi^2/k_D^3$.

In Fourier space the disorder couples $\mathbf k$ to $\mathbf k'$ with strength $(\mathbf k\cdot\mathbf k')\,\mu_{\mathbf k-\mathbf k'}$. The averaged propagator defines the self-energy $\Sigma$:
\begin{equation}
G(k)=\frac{1}{k^2(1-\Sigma)-\omega^2}.
\end{equation}

\subsection*{Where the assumption enters}

Expand the propagator in powers of $\mu$ and average. Odd orders vanish. The second-order term contains one correlated pair and one intermediate wave. Its angular average is $\overline{(\mathbf k\cdot\mathbf k')^2}=k^2k'^2/3$, which suggests the disorder parameter
\begin{equation}
g=\frac{\sigma^2}{3}.
\end{equation}

At fourth order there are four scattering events, numbered along the path of the wave. Gaussian statistics pair them in three ways:
\begin{itemize}
\item (12)(34): two separate second-order events. The definition of $G$ already contains their repetition.
\item (14)(23): one pair nested inside the other. It appears when the intermediate wave of the second-order term is itself dressed.
\item (13)(24): the two pairs cross. Dressing the intermediate wave does not produce this term.
\end{itemize}

The theory keeps the second-order term, replaces its intermediate propagator by the full $G$, and stops:
\begin{equation}
\Sigma=g\left\langle\frac{k^2}{k^2(1-\Sigma)-\omega^2}\right\rangle .
\label{scba}
\end{equation}
This is the step at which crossed pairings are dropped.

\subsection*{What the theory gives without crossings}

At $\omega=0$ equation \eqref{scba} reads $\Sigma_0(1-\Sigma_0)=g$. The root that vanishes with $g$ gives
\begin{equation}
v^2=1-\Sigma_0,\qquad \Sigma_0=\frac{1-\sqrt{1-4g}}{2}.
\end{equation}
The root ceases to be real above $g=1/4$, which is the instability of this theory.

For the damping, split the average:
\begin{equation}
\Sigma=\frac{g}{1-\Sigma}+\frac{g\,\omega^2}{1-\Sigma}\left\langle\frac{1}{k^2(1-\Sigma)-\omega^2}\right\rangle .
\end{equation}
At small $\omega$ the imaginary part of the last average is
\begin{equation}
\frac{3}{k_D^3}\int_0^{k_D}k^2\,\pi\,\delta(k^2v^2-\omega^2)\,dk=\frac{3\pi\omega}{2v^3k_D^3}.
\end{equation}
A small imaginary part of $\Sigma$ also changes the first term, by $(g/v^4)\,\mathrm{Im}\,\Sigma$. Collecting both contributions gives
\begin{equation}
\mathrm{Im}\,\Sigma=\frac{3\pi g}{2v^2(1-g/v^4)}\left(\frac{\omega}{vk_D}\right)^3,
\qquad \Gamma=\frac{\omega\,\mathrm{Im}\,\Sigma}{v^2}.
\label{damping}
\end{equation}
$\Gamma$ is the decay rate of the wave energy at fixed real wavevector, and it grows as $\omega^4$. For the comparison below, write the same result as
\begin{equation}
\frac{\mathrm{Im}\,\Sigma}{v^2}=\frac{3\pi}{2}\left(\frac{\omega}{vk_D}\right)^3\frac{g}{v^4-g},
\qquad \frac{g}{v^4-g}=g\,(1+3g+\dots).
\label{ratio}
\end{equation}

\subsection*{The crossed term}

Let the intermediate wavevectors be $\mathbf k_1,\mathbf k_2,\mathbf k_3$. Pairing event 1 with event 3 fixes $\mathbf k_3=\mathbf k-\mathbf k_1+\mathbf k_2$. The crossed contribution is
\begin{equation}
k^2\Sigma_\times=\sigma^4\left\langle(\mathbf k\cdot\mathbf k_1)(\mathbf k_1\cdot\mathbf k_2)(\mathbf k_2\cdot\mathbf k_3)(\mathbf k_3\cdot\mathbf k)\,G_1G_2G_3\right\rangle_{\mathbf k_1,\mathbf k_2},
\label{cross}
\end{equation}
with $k_3<k_D$. At leading order in $g$ the propagators are those of the uniform medium, $G_i=1/(k_i^2-\omega^2)$.

\paragraph{Velocity.} Set $\omega=0$ and let $k\to0$, so that $\mathbf k_3=\mathbf k_2-\mathbf k_1$. With unit vectors $\mathbf n_i=\mathbf k_i/k_i$, averaging over the direction of $\mathbf k$ gives
\begin{equation}
\Sigma_\times=\frac{\sigma^4}{3}\,T=3g^2T,\qquad
T=\left\langle(\mathbf n_1\cdot\mathbf n_2)(\mathbf n_2\cdot\mathbf n_3)(\mathbf n_3\cdot\mathbf n_1)\right\rangle .
\end{equation}
The three wavevectors form a triangle and enter $T$ symmetrically. It is therefore enough to take the part in which $k_2$ is the longest and multiply by 3. Put $t=k_1/k_2$ and let $m$ be the cosine between $\mathbf k_1$ and $\mathbf k_2$. The condition $k_3<k_2$ becomes $m>t/2$, and the integral over $k_2$ yields a factor $1/6$:
\begin{equation}
T=\frac94\int_0^1dt\,t^2\int_{t/2}^1dm\,\frac{m(1-tm)(m-t)}{1+t^2-2tm}.
\end{equation}
Replacing $m$ by $s=k_3/k_2$, with $s^2=1+t^2-2tm$, leads to
\begin{equation}
T=-\frac{9}{32}\int_0^1dt\int_{1-t}^1ds\,\frac{(t^2+s^2-1)\left[1-(t^2-s^2)^2\right]}{ts}.
\end{equation}
Expanding the numerator leaves powers of $t$ and $s$, integrals of $t^n\ln(1-t)$, and $-\int_0^1\ln(1-t)\,dt/t=\pi^2/6$. The double integral equals $37/24-\pi^2/6$. Hence
\begin{equation}
\Sigma_\times=c\,g^2,\qquad c=\frac{9(4\pi^2-37)}{256},
\end{equation}
and $c$ has the value 0.0871. The velocity through second order is
\begin{equation}
v^2=1-g-(1+c)\,g^2+\dots
\end{equation}
The 1 in the bracket comes from the nested pairing, and $c$ comes from the crossed one.

\paragraph{Damping.} The imaginary part of \eqref{cross} at order $\omega^3$ arises when one intermediate wave satisfies $k_i=\omega$ while the other two have wavevectors of order $k_D$ and respond statically. Regions with all three wavevectors of order $\omega$ contribute at order $\omega^6$. There are three cases.

If wave 1 is on shell, then $\mathbf k_3\to\mathbf k_2$ and the angular factor becomes
\begin{equation}
(\mathbf k\cdot\mathbf k_1)(\mathbf k_1\cdot\mathbf n_2)(\mathbf n_2\cdot\mathbf k)\;\to\;\frac{(\mathbf k\cdot\mathbf k_1)^2}{3}\;\to\;\frac{k^2k_1^2}{9}.
\end{equation}
The first arrow averages over $\mathbf n_2$, the second over the direction of $\mathbf k_1$. If wave 3 is on shell, reading the sequence backwards gives the same factor. If wave 2 is on shell, then $\mathbf k_3\to-\mathbf k_1$ and
\begin{equation}
(\mathbf k\cdot\mathbf n_1)^2(\mathbf n_1\cdot\mathbf k_2)^2\;\to\;\frac{k^2k_2^2}{9}.
\end{equation}
Each case contributes $\sigma^4/9=g^2$ times the imaginary part that the second-order term multiplies by $g$. Together they give
\begin{equation}
\mathrm{Im}\,\Sigma_\times=3g^2\cdot\frac{3\pi}{2}\left(\frac{\omega}{k_D}\right)^3 .
\end{equation}
The crossed change of $v$ is of order $g^2$, so it does not enter the relative damping at first order. The corrected rate is
\begin{equation}
\Gamma_{\mathrm{corr}}=\Gamma\,(1+3g+\dots).
\label{corr}
\end{equation}
The dropped term thus changes the velocity at second order in $g$ and the relative damping at first order. In \eqref{ratio} the factor $g(1+3g)$ becomes $g(1+6g)$.

\subsection*{An independent check on a chain}

In one dimension the same factor follows without counting pairings. Let $\tau=(1+\mu)u'$ be the stress. The wave equation becomes
\begin{equation}
\tau''+\omega^2s(x)\,\tau=0,\qquad s=\frac{1}{1+\mu}.
\end{equation}
The disorder now multiplies $\omega^2$, so at small $\omega$ the second-order term in the fluctuation of $s$ gives the leading damping. With independent cells it is proportional to the relative variance of $s$. Expanding in $\mu$ and using Gaussian moments,
\begin{equation}
\overline{s}=1+\sigma^2+3\sigma^4+\dots,\qquad
\overline{s^2}=1+3\sigma^2+15\sigma^4+\dots,
\end{equation}
\begin{equation}
\frac{\overline{s^2}}{\overline{s}^{\,2}}-1=\sigma^2+6\sigma^4+\dots
\end{equation}
In one dimension the angular average is 1, so $g=\sigma^2$, and the non-crossing theory again contains $g/(v^4-g)=g(1+3g+\dots)$. The missing amount is $3g^2$, equal to the sum of the three crossed cases.

\subsection*{Size in densified silica}

The setting is represented by a model glass in which densification lowers the modulus fluctuation per cell. The assumed values of $\sigma$ are 0.4 before and 0.3 after densification. All numbers below belong to this model.

\begin{center}
\begin{tabular}{lcc}
 & before & densified \\
\hline
disorder parameter $g$ & 0.0533 & 0.0300 \\
increase of $\Gamma$ by crossed term & 16.0\% & 9.00\% \\
decrease of $v$, parts per million & 124 & 39.2 \\
\end{tabular}
\end{center}

The velocity row uses $\delta v/v=-c\,g^2/2$, the leading order in $g$. Since the damping correction is proportional to $\sigma^2$, densification reduces it by a factor 1.78.

For the heat carried by long waves, the relevant length is the mean free path $\ell=v/\Gamma$. Take an assumed uniform-medium velocity $v_0$ of 4500 m/s and an assumed $k_D$ of 15 nm$^{-1}$. In these units the velocity is $v_0\sqrt{1-\Sigma_0}$. It replaces $v$ in the ratio $\omega/(vk_D)$ and in $\ell$, while the remaining factors $v^2$ and $v^4$ in \eqref{damping} stay in units of $v_0$. At a frequency of 0.5 THz the densified model has $\omega/(vk_D)$ equal to 0.0473. Equation \eqref{damping} gives a mean free path of 85.8 $\mu$m. With \eqref{corr} it becomes 78.7 $\mu$m.

\subsection*{Which results to correct}

For Gaussian, spatially uncorrelated fluctuations at small $g$ and low frequency, use the non-crossing velocity through first order in $g$ without change, and multiply the Rayleigh damping by $1+3g$. At $g=1/4$ the term $3g$ reaches $3/4$, so this first correction does not determine how the instability shifts.